# Why Spin-Dependent Recombination Can Far Exceed the Product of Thermal Polarisations: verification in Python

```python
"""Spin-dependent recombination of exclusive (Kaplan-Solomon-Mott) pairs.

Result under test: for pairs born with random spins, resonance that flips one
spin at rate W changes the recombination rate by the fraction
  s = W d r / ((d + 2w) (d(r+d) + (w+W)(r+2d))),
with r = r_S/2 (r_S singlet recombination rate), d dissociation rate and
w = 1/T1 the parallel-antiparallel relaxation rate. No thermal polarisation
enters, whereas random partners give only P^2/(1-P^2).
The independent side is the steady state of the full pair density matrix.
All rates and angular frequencies are in 1/s, fields in tesla internally.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

# ---------- parameters of the example (rough polymer-diode regime) ----------
R_S, D = 2.0e5, 1.0e4
T1, T2 = 50e-6, 0.5e-6
TEMP, B0 = 300.0, 0.340
B1, B_DIFF, B_HYP = 1.0e-5, 1.0e-3, 0.7e-3
DIST = 4.0e-9
R = R_S / 2
W_REL = 1 / T1
MU_B = const.physical_constants["Bohr magneton"][0]
G_E = abs(const.physical_constants["electron g factor"][0])
GYRO = G_E * MU_B / const.hbar
OMEGA1, DELTA = GYRO * B1, GYRO * B_DIFF

# ---------- pair density matrix ----------
I2, I4 = np.eye(2), np.eye(4)
SX = np.array([[0, 0.5], [0.5, 0]], complex)
SY = np.array([[0, -0.5j], [0.5j, 0]])
SZ = np.diag([0.5, -0.5]).astype(complex)
A = [np.kron(s, I2) for s in (SX, SY, SZ)]
B = [np.kron(I2, s) for s in (SX, SY, SZ)]
DOT = sum(a @ b for a, b in zip(A, B))
P_SING = 0.25 * I4 - DOT


def commutator(ham):
    return -1j * (np.kron(ham, I4) - np.kron(I4, ham.T))


def dissipator(jump):
    jj = jump.conj().T @ jump
    return np.kron(jump, jump.conj()) - 0.5 * (np.kron(jj, I4) + np.kron(I4, jj.T))


def losses(d=D, rate1=1 / T1, rate2=1 / T2):
    """Singlet loss, dissociation, spin flips (1/T1) and dephasing (1/T2)."""
    out = -0.5 * R_S * (np.kron(P_SING, I4) + np.kron(I4, P_SING.T))
    out = out - d * np.eye(16)
    dephase = rate2 - rate1 / 2
    for spin in (A, B):
        up = spin[0] + 1j * spin[1]
        out = out + dissipator(np.sqrt(rate1 / 2) * up)
        out = out + dissipator(np.sqrt(rate1 / 2) * up.conj().T)
        out = out + dissipator(np.sqrt(2 * dephase) * spin[2])
    return out


def hamiltonian(off_a, off_b, drive, exchange=0.0, dipolar=0.0):
    """Rotating frame; the microwave field acts on both spins."""
    ham = off_a * A[2] + off_b * B[2] + drive * (A[0] + B[0]) + exchange * DOT
    return ham + dipolar * (A[2] @ B[2] - 0.5 * (A[0] @ B[0] + A[1] @ B[1]))


def steady(ham, loss, birth=I4 / 4):
    rho = np.linalg.solve(-(commutator(ham) + loss), birth.astype(complex).ravel())
    return rho.reshape(4, 4)


def mean(op, rho):
    return np.trace(op @ rho).real


def signal(off_a, off_b, drive, loss, birth=I4 / 4, **coupling):
    on = steady(hamiltonian(off_a, off_b, drive, **coupling), loss, birth)
    off = steady(hamiltonian(off_a, off_b, 0.0, **coupling), loss, birth)
    return mean(P_SING, on) / mean(P_SING, off) - 1


# ---------- closed formulas ----------
def denom(k, d=D):
    return d * (R + d) + k * (R + 2 * d)


def s_closed(flip, d=D, w=W_REL):
    return flip * d * R / ((d + 2 * w) * denom(w + flip, d))


def yield_closed(k, share=0.5):
    return R * (k + share * D) / denom(k)


GAMMA = 1 / T2 + 1 / T1 + D + R / 2


def flip_rate(offset, drive=OMEGA1):
    return drive**2 * GAMMA / (2 * (GAMMA**2 + offset**2))


LOSS = losses()
W_RES = flip_rate(0.0)
s_pair = s_closed(W_RES)
s_sat = D * R / ((D + 2 * W_REL) * (R + 2 * D))

# signal at two drive strengths
s_full = signal(0.0, DELTA, OMEGA1, LOSS)
assert abs(s_full / s_pair - 1) < 5e-3
weak = OMEGA1 / 20
s_weak = signal(0.0, DELTA, weak, LOSS)
assert abs(s_weak / s_closed(flip_rate(0.0, weak)) - 1) < 5e-3

# power-broadened half width: the signal must fall to one half there
k0 = W_REL + D * (R + D) / (R + 2 * D)
half_width = GAMMA * np.sqrt(1 + OMEGA1**2 / (2 * GAMMA * k0))
s_half = signal(half_width, DELTA + half_width, OMEGA1, LOSS)
assert abs(s_half / s_full - 0.5) < 0.01

# correlation without polarisation in the dark
dark = steady(hamiltonian(0.0, DELTA, 0.0), LOSS)
n_dark = np.trace(dark).real
corr = R / (R + 2 * D + 4 * W_REL)
corr_full = 4 * mean(A[2] @ B[2], dark) / n_dark
assert abs(corr_full - corr) < 1e-3
assert abs(2 * mean(A[2], dark) / n_dark) < 1e-6
eta_dark = yield_closed(W_REL)
assert abs(R_S * mean(P_SING, dark) - eta_dark) < 1e-3

# ideal, instantaneous pi pulse on one spin releases the stored parallel pairs
turn = -2j * A[0]
flipped = turn @ dark @ turn.conj().T
jump_full = mean(P_SING, flipped) / mean(P_SING, dark)
jump = 1 + R / (D + 2 * W_REL)
assert abs(jump_full / jump - 1) < 5e-3
surplus = steady(hamiltonian(0.0, DELTA, 0.0), LOSS, flipped - dark)
extra_full = R_S * mean(P_SING, surplus) / n_dark
extra = R * D * corr / denom(W_REL)
assert abs(extra_full / extra - 1) < 5e-3

# with relaxation present (w > 0), the signal vanishes as d goes to zero
s_no_exit = signal(0.0, DELTA, OMEGA1, losses(d=1.0))
assert abs(s_no_exit) < 1e-4

# limits without relaxation or dephasing: selective drive, exchange, overdrive
CLEAN = losses(rate1=0.0, rate2=0.0)
s_clean = signal(0.0, DELTA, 1e6, CLEAN)
assert abs(s_clean / (R / (R + 2 * D)) - 1) < 0.02
s_exchange = signal(-DELTA / 2, DELTA / 2, 1e6, CLEAN, exchange=100 * DELTA)
assert abs(s_exchange) < 5e-3
s_over = signal(-DELTA / 2, DELTA / 2, 100 * DELTA, CLEAN)
assert abs(s_over + R / (2 * R + D)) < 5e-3

# pairs born as singlets: the sign reverses
s_born = signal(0.0, DELTA, OMEGA1, LOSS, birth=P_SING)
s_born_closed = yield_closed(W_REL + W_RES, 1.0) / yield_closed(W_REL, 1.0) - 1
assert s_born < 0 and abs(s_born - s_born_closed) < 1e-3
share_zero = (R + D) / (R + 2 * D)

# ---------- random partners with thermal polarisation ----------
def polarisation(field):
    return np.tanh(G_E * MU_B * field / (2 * const.k * TEMP))


boltz = np.exp(-G_E * MU_B * B0 * np.diag(SZ).real / (const.k * TEMP))
thermal = np.diag(boltz / boltz.sum())
s_random = (mean(P_SING, np.kron(I2 / 2, thermal))
            / mean(P_SING, np.kron(thermal, thermal)) - 1)
pol = polarisation(B0)
assert abs(s_random / (pol**2 / (1 - pol**2)) - 1) < 1e-6

# ---------- four-state rate model ----------
STATES = [(1, 1), (1, -1), (-1, 1), (-1, -1)]


def pair_rates(flip, d=D, pol=0.0, r_par=0.0, r_anti=R):
    rec = np.array([r_par if a == b else r_anti for a, b in STATES])
    mat = -np.diag(rec + d)
    for i, (a, b) in enumerate(STATES):
        for j, new in ((STATES.index((-a, b)), -a), (STATES.index((a, -b)), -b)):
            rate = (1 + pol * new) / (2 * T1)
            if STATES[j][0] != a:
                rate += flip
            mat[j, i] += rate
            mat[i, i] -= rate
    birth = np.array([(1 + pol * a) * (1 + pol * b) / 4 for a, b in STATES])
    return mat, birth, rec


def s_rates(flip, **kw):
    out = []
    for f in (flip, 0.0):
        mat, birth, rec = pair_rates(f, **kw)
        out.append(rec @ np.linalg.solve(-mat, birth))
    return out[0] / out[1] - 1


# best dissociation rate at saturation
best = minimize_scalar(lambda x: -s_rates(1e10, d=np.exp(x)),
                       bounds=(np.log(1e2), np.log(1e7)), method="bounded",
                       options={"xatol": 1e-6})
d_best = np.sqrt(W_REL * R)
s_best = 1 / (1 + 2 * np.sqrt(W_REL / R))**2
assert abs(np.exp(best.x) / d_best - 1) < 0.01
assert abs(-best.fun / s_best - 1) < 1e-3

# free carriers n: pair formation CAPTURE*n, other loss OTHER*n
CAPTURE, OTHER = 1.0e5, 3.0e5


def carriers(flip):
    mat, birth, _ = pair_rates(flip)
    full = np.zeros((5, 5))
    full[:4, :4], full[:4, 4] = mat, CAPTURE * birth
    full[4, :4], full[4, 4] = D, -(CAPTURE + OTHER)
    return np.linalg.solve(full, [0, 0, 0, 0, -1.0])[4]


dn_full = carriers(W_RES) / carriers(0.0) - 1
frac = CAPTURE * eta_dark / (CAPTURE * eta_dark + OTHER)
dn = -frac * s_pair / (1 + frac * s_pair)
assert abs(dn_full / dn - 1) < 1e-6

# ---------- size of neglected effects ----------
shift_low = s_rates(W_RES, pol=pol) - s_rates(W_RES)
pol_high = polarisation(10 * B0)
shift_high = s_rates(W_RES, pol=pol_high) - s_rates(W_RES)
assert abs(shift_low) < 5 * pol**2 and abs(shift_high) < 5 * pol_high**2

R_T = 0.01 * R_S
s_triplet = s_rates(W_RES, r_par=R_T, r_anti=(R_S + R_T) / 2)

dip = const.mu_0 * (G_E * MU_B)**2 / (4 * np.pi * const.hbar * DIST**3)
nodes, weights = np.polynomial.legendre.leggauss(32)
angular = 1 - 3 * ((nodes + 1) / 2)**2
s_dip = sum(wt / 2 * signal(0.0, DELTA, OMEGA1, LOSS, dipolar=dip * f)
            for wt, f in zip(weights, angular))
s_dip_closed = np.sum(weights / 2 * s_closed(flip_rate(dip * angular / 2)))
assert abs(s_dip / s_dip_closed - 1) < 0.03

# Gaussian hyperfine fields on both spins, microwave at the line centre
sigma = GYRO * B_HYP
grid = np.linspace(-5 * sigma, 5 * sigma, 1601)
gauss = np.exp(-grid**2 / (2 * sigma**2))
gauss /= gauss.sum()
rates = flip_rate(grid)
s_spread = gauss @ s_closed(rates[:, None] + rates[None, :]) @ gauss
draws = np.random.default_rng(1).normal(0.0, sigma, (2000, 2))
mc_full = np.mean([signal(x, y, OMEGA1, LOSS) for x, y in draws])
mc_closed = np.mean(s_closed(flip_rate(draws[:, 0]) + flip_rate(draws[:, 1])))
assert abs(mc_full / mc_closed - 1) < 0.05


# ---------- output ----------
def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("temperature", TEMP, "K")
show("static field", B0 * 1e3, "mT")
show("singlet recombination rate r_S", R_S, "1/s")
show("antiparallel recombination rate r", R, "1/s")
show("dissociation rate d", D, "1/s")
show("T1", T1 * 1e6, "us")
show("T2", T2 * 1e6, "us")
show("relaxation rate w", W_REL, "1/s")
show("rotating microwave field", B1 * 1e3, "mT")
show("drive omega1", OMEGA1, "rad/s")
show("local field difference", B_DIFF * 1e3, "mT")
show("Larmor difference Delta", DELTA, "rad/s")
show("coherence decay Gamma", GAMMA, "1/s")
show("resonant flip rate W", W_RES, "1/s")
show("half-saturation rate k0", k0, "1/s")
show("half width of the line", half_width / GYRO * 1e3, "mT")
show("thermal polarisation P", pol)
show("random-partner signal", s_random)
show("pair signal s, formula", s_pair)
show("pair signal s, density matrix", s_full)
show("saturated pair signal", s_sat)
show("pair signal / random-partner signal", s_pair / s_random)
show("weak-drive signal (omega1/20), formula", s_closed(flip_rate(0.0, weak)))
show("weak-drive signal, density matrix", s_weak)
show("dark recombination yield per pair", eta_dark)
show("dark spin correlation, formula", corr)
show("dark spin correlation, density matrix", corr_full)
show("dark share of parallel pairs", (1 + corr) / 2)
show("dwell time in parallel states", 1e6 / (D + W_REL), "us")
show("dwell time in antiparallel states", 1e6 / (R + D + W_REL), "us")
show("ideal pi pulse: recombination jump factor", jump_full)
show("ideal pi pulse: extra recombined per stored pair", extra_full)
show("signal with d = 1 1/s", s_no_exit)
show("best dissociation rate", d_best, "1/s")
show("largest saturated signal at best d", s_best)
show("no relaxation or dephasing, selective drive: signal", s_clean)
show("no relaxation or dephasing, J = 100 Delta: signal", s_exchange)
show("no relaxation or dephasing, omega1 = 100 Delta: signal", s_over)
show("singlet-born pairs: signal", s_born)
show("antiparallel birth share at sign change", share_zero)
show("carrier capture rate into pairs", CAPTURE, "1/s")
show("other carrier loss rate", OTHER, "1/s")
show("share f of carriers lost through pairs", frac)
show("relative change of carrier density", dn_full)
show("signal shift by polarisation, 340 mT", shift_low)
show("signal shift by polarisation, 3400 mT", shift_high)
show("triplet recombination rate tried", R_T, "1/s")
show("signal with triplet recombination", s_triplet)
show("pair distance for dipolar coupling", DIST * 1e9, "nm")
show("dipolar coupling", dip, "rad/s")
show("signal with dipolar coupling, all angles", s_dip)
show("hyperfine field spread per spin (rms)", B_HYP * 1e3, "mT")
show("signal averaged over hyperfine fields", s_spread)
show("2000 random pairs, density matrix", mc_full)
show("2000 random pairs, formula", mc_closed)
show("hyperfine-averaged / random-partner signal", s_spread / s_random)
print("verified")
```

Running it gives:

```
temperature: 300 K
static field: 340 mT
singlet recombination rate r_S: 2e+05 1/s
antiparallel recombination rate r: 1e+05 1/s
dissociation rate d: 1e+04 1/s
T1: 50 us
T2: 0.5 us
relaxation rate w: 2e+04 1/s
rotating microwave field: 0.01 mT
drive omega1: 1.761e+06 rad/s
local field difference: 1 mT
Larmor difference Delta: 1.761e+08 rad/s
coherence decay Gamma: 2.08e+06 1/s
resonant flip rate W: 7.453e+05 1/s
half-saturation rate k0: 2.917e+04 1/s
half width of the line: 0.06087 mT
thermal polarisation P: 0.0007622
random-partner signal: 5.809e-07
pair signal s, formula: 0.1604
pair signal s, density matrix: 0.1604
saturated pair signal: 0.1667
pair signal / random-partner signal: 2.761e+05
weak-drive signal (omega1/20), formula: 0.01001
weak-drive signal, density matrix: 0.01001
dark recombination yield per pair: 0.7143
dark spin correlation, formula: 0.5
dark spin correlation, density matrix: 0.5
dark share of parallel pairs: 0.75
dwell time in parallel states: 33.33 us
dwell time in antiparallel states: 7.692 us
ideal pi pulse: recombination jump factor: 3
ideal pi pulse: extra recombined per stored pair: 0.1429
signal with d = 1 1/s: 2.435e-05
best dissociation rate: 4.472e+04 1/s
largest saturated signal at best d: 0.2786
no relaxation or dephasing, selective drive: signal: 0.8324
no relaxation or dephasing, J = 100 Delta: signal: 1.25e-07
no relaxation or dephasing, omega1 = 100 Delta: signal: -0.4759
singlet-born pairs: signal: -0.02673
antiparallel birth share at sign change: 0.9167
carrier capture rate into pairs: 1e+05 1/s
other carrier loss rate: 3e+05 1/s
share f of carriers lost through pairs: 0.1923
relative change of carrier density: -0.02992
signal shift by polarisation, 340 mT: 4.112e-07
signal shift by polarisation, 3400 mT: 4.112e-05
triplet recombination rate tried: 2000 1/s
signal with triplet recombination: 0.1378
pair distance for dipolar coupling: 4 nm
dipolar coupling: 5.109e+06 rad/s
signal with dipolar coupling, all angles: 0.1537
hyperfine field spread per spin (rms): 0.7 mT
signal averaged over hyperfine fields: 0.03063
2000 random pairs, density matrix: 0.03096
2000 random pairs, formula: 0.03097
hyperfine-averaged / random-partner signal: 5.273e+04
verified
```
